**Rare-event scaling of KPZ growth with heavy-tailed impulses**

For impulse heights $w$ with density proportional to $w^{-(1+m)}$ on a $d$-dimensional substrate, the program examines the estimate $\alpha=(d+2)/(m+1)$, with $z=2-\alpha$ and $\beta=\alpha/z$. Here $\alpha$, $z$ and $\beta$ are the roughness, dynamic and growth exponents. It asserts the spreading of a spike and the healing of a pit against an upwind solution of the growth equation, and the single-impulse count against quadrature for $d=1,2,3$. One-dimensional lattice growth with $m=2.5$ and $m=3$ gives exponents 3 to 7 percent above the predicted values, inside the asserted margin of 0.12. Controls with exponential noise and with a reversed heavy tail give $\beta=0.37$ and $0.32$, near the ordinary value $1/3$. For a model copper film 10 µm thick with droplets, the rare-event height is 125 nm and its lateral reach is 1.6 µm. The median largest single lift is 137 nm from the formula and 139 nm from random sampling. The program also sizes finite slope for a lone needle on a flat film, ordinary roughness without droplets, reduced lateral growth and surface diffusion over the full growth time. It does not test the correction to the height from the footprint of the impulses, nor the roughness that accumulates from many droplets.

## Numerical verification

```python
# Result under test: KPZ growth with impulses whose height density falls as
# w^-(1+m) has, when the largest impulses dominate, the roughness exponent
# alpha = (d+2)/(m+1), with z = 2-alpha and beta = alpha/z.
# d: substrate dimension; lam: coefficient in dh/dt = (lam/2)|grad h|^2;
# rate0: impulses per area and time higher than cut0; t: growth time;
# A: rare-event height; L = sqrt(2 lam A t): its lateral reach.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gamma

rng = np.random.default_rng(2718)


def exponents(d, m):
    alpha = (d + 2) / (m + 1)
    return alpha, 2 - alpha, alpha / (2 - alpha)


# ---- Spreading of a spike and healing of a pit: direct upwind solution ----
def solve_front(h, dx, lam, t_end):
    """Solve dh/dt = (lam/2) h_x^2 on a half line, mirrored at both ends."""
    h, now = h.copy(), 0.0
    while now < t_end - 1e-12:
        left = np.concatenate(([h[1]], h[:-1]))
        right = np.concatenate((h[1:], [h[-2]]))
        slope = np.maximum(np.maximum(left, right) - h, 0) / dx
        dt = min(0.5 * dx / (lam * max(slope.max(), 1e-9)), t_end - now)
        h += 0.5 * lam * dt * slope**2
        now += dt
    return h


dx = 0.01
x = dx * np.arange(601)
spike = np.where(x == 0, 1.0, 0.0)
spike_late = solve_front(spike, dx, 1.0, 8.0)
half_radius = dx * np.count_nonzero(spike_late > 0.5)
half_radius_theory = np.sqrt(2 * 1.0 * 8.0 * 0.5)
# First-order upwinding displaces the profile by a few grid cells.
assert abs(half_radius / half_radius_theory - 1) < 0.03
pit = np.where(x < 2.0, -4.0, 0.0)
pit_depth = -solve_front(pit, dx, 1.0, 2.0)[0]
pit_depth_theory = 2.0**2 / (2 * 1.0 * 2.0)
assert abs(pit_depth / pit_depth_theory - 1) < 0.06


# ---- Expected number of impulses that lift a point by at least A ----
nodes, weights = np.polynomial.legendre.leggauss(60)
log_r = np.linspace(np.log(1e-4), np.log(1e7), 2000)
radii = np.exp(log_r)


def count_by_quadrature(A, t, d, m, lam, rate0, cut0):
    ages = 0.5 * t * (nodes + 1)
    needed = A + radii[None, :]**2 / (2 * lam * ages[:, None])
    sphere = 2 * np.pi**(d / 2) / gamma(d / 2)
    density = rate0 * (cut0 / needed)**m * sphere * radii**d
    inner = np.sum(density, axis=1) * (log_r[1] - log_r[0])
    return 0.5 * t * np.dot(weights, inner)


def rare_height(t, d, m, lam, rate0, cut0):
    factor = (rate0 * cut0**m * (2 * np.pi * lam)**(d / 2)
              * t**(1 + d / 2) * gamma(m - d / 2)
              / ((1 + d / 2) * gamma(m)))
    return factor**(1 / (m - d / 2))


def height_from_reach(L, d, m, lam, rate0, cut0):
    factor = (rate0 * cut0**m * np.pi**(d / 2) * gamma(m - d / 2)
              / (2 * lam * (1 + d / 2) * gamma(m)))
    return (factor * L**(d + 2))**(1 / (m + 1))


for d, m in ((1, 3.0), (2, 5.0), (3, 6.0)):
    found = []
    for t in (100.0, 1000.0):
        root = np.exp(brentq(lambda q: np.log(count_by_quadrature(
            np.exp(q), t, d, m, 1.0, 1.0, 1.0)), -3.0, 12.0))
        assert abs(root / rare_height(t, d, m, 1.0, 1.0, 1.0) - 1) < 1e-3
        reach = np.sqrt(2 * root * t)
        assert abs(root / height_from_reach(
            reach, d, m, 1.0, 1.0, 1.0) - 1) < 1e-3
        found.append((np.log(root), np.log(reach), np.log(t)))
    change = np.subtract(found[1], found[0])
    alpha, z, beta = exponents(d, m)
    assert abs(change[0] / change[1] - alpha) < 1e-3
    assert abs(change[2] / change[1] - z) < 1e-3
    assert abs(change[0] / change[2] - beta) < 1e-3


# ---- Full growth in one dimension: spreading alternates with noise ----
def spread(h, reach=8):
    """Maximum over k of h(x+k)-k^2/2, |k|<=reach, periodic last axis."""
    for j in range(1, reach + 1):
        side = np.maximum(np.roll(h, 1, axis=-1), np.roll(h, -1, axis=-1))
        side -= (2 * j - 1) / 2
        h = np.maximum(h, side)
    return h


sample = rng.normal(size=(1, 64)) * 10
brute = np.max([np.roll(sample, k, axis=-1) - k * k / 2
                for k in range(-8, 9)], axis=0)
assert np.allclose(spread(sample), brute)


def draw(kind, m, shape):
    e = rng.standard_exponential(shape, dtype=np.float32)
    if kind == "exponential":
        return e
    pareto = np.exp(e / m)
    return pareto if kind == "heavy" else -pareto


def measured_beta(kind, m):
    h = np.zeros((1, 2**16), dtype=np.float32)
    times, widths = [], []
    for step in range(1, 513):
        h = spread(h + draw(kind, m, h.shape))
        if step >= 16 and step & (step - 1) == 0:
            low, high = np.percentile(h, [25, 75])
            times.append(step)
            widths.append(high - low)
    return np.polyfit(np.log(times), np.log(widths), 1)[0], widths[-1]


def measured_alpha(m, sizes=(64, 128, 256, 512)):
    means = []
    for size in sizes:
        h = np.zeros((2**15 // size, size), dtype=np.float32)
        record = []
        for step in range(1, 5 * size + 1):
            h = spread(h + draw("heavy", m, h.shape))
            if step > 2 * size and step % (size // 4) == 0:
                record.append(h.astype(float).std(axis=1).mean())
        means.append(np.mean(record))
    return np.polyfit(np.log(sizes), np.log(means), 1)[0], means


growth = {}
for m in (2.5, 3.0):
    alpha, z, beta = exponents(1, m)
    b, last = measured_beta("heavy", m)
    a, means = measured_alpha(m)
    growth[m] = (a, alpha, b, beta, last, means)
beta_exp, width_exp = measured_beta("exponential", 3.0)
beta_rev, width_rev = measured_beta("reversed", 3.0)
for m, (a, alpha, b, beta, last, means) in growth.items():
    print(f"Lattice d=1, m={m}: alpha measured {a:.3f}, law {alpha:.3f}")
    print(f"Lattice d=1, m={m}: beta measured {b:.3f}, law {beta:.3f}")
print(f"Lattice control, exponential noise: beta {beta_exp:.3f}")
print(f"Lattice control, reversed tail m=3: beta {beta_rev:.3f}")
# Finite sizes, slow crossover from small impulses and sampling scatter
# limit these exponents; the margin still excludes ordinary KPZ values.
for a, alpha, b, beta, last, means in growth.values():
    assert abs(a - alpha) < 0.12
    assert abs(b - beta) < 0.12
assert abs(beta_exp - 1 / 3) < 0.10
assert abs(beta_rev - 1 / 3) < 0.10

# ---- Worked example: copper film with droplets; nm, s, eV, K ----
d, m = 2, 5.0
speed, t = 10.0, 1000.0
cut0, rate_um = 50.0, 0.1
rate0 = rate_um * 1e-6
alpha, z, beta = exponents(d, m)
A = rare_height(t, d, m, speed, rate0, cut0)
L = np.sqrt(2 * speed * A * t)
median = A * np.log(2)**(-1 / (m - d / 2))
onset = t * (cut0 / A)**(1 / beta)
A4 = rare_height(4 * t, d, m, speed, rate0, cut0)
L4 = np.sqrt(2 * speed * A4 * 4 * t)
assert A > cut0
assert abs(rare_height(onset, d, m, speed, rate0, cut0) / cut0 - 1) < 1e-9

# Random sampling of the largest single lift; impulses below 1.5 cut0
# cannot produce lifts near the median and are left out.
sample_cut, disk = 1.5 * cut0, 5000.0
mean_number = rate0 * (cut0 / sample_cut)**m * np.pi * disk**2 * t
largest = []
for _ in range(3000):
    n = rng.poisson(mean_number)
    r2 = disk**2 * rng.random(n)
    age = t * (1 - rng.random(n))
    w = sample_cut * (1 - rng.random(n))**(-1 / m)
    largest.append(np.max(w - r2 / (2 * speed * age)))
median_sampled = np.median(largest)
assert abs(median_sampled / median - 1) < 0.03

# Conformal growth of a needle: points at distance speed*t from the solid.
thickness = speed * t
needle = np.linspace(0, A, 2001)


def gap(r):
    return np.min(np.hypot(r, thickness - needle)) - thickness


R_conformal = brentq(gap, 1.0, 3 * L)
assert abs(R_conformal / np.sqrt(L**2 - A**2) - 1) < 1e-6

# Sizes of neglected effects; copper data are rough typical values.
lattice = 0.36
atom_volume = lattice**3 / 4
spacing = lattice / np.sqrt(2)
alpha_ordinary = 0.39
ordinary = spacing * (L / spacing)**alpha_ordinary
mean_cube = cut0**3 * m / (m - 3)
drop_thickness = rate0 * t * np.pi / 6 * mean_cube
A_half = rare_height(t, d, m, speed / 2, rate0, cut0)
barrier, D0_cm2, energy_SI = 0.8, 1e-3, 1.8
surface_energy = energy_SI * 1e-18 / const.e
kB = const.k / const.e


def smoothing_length(T):
    D = D0_cm2 * 1e14 * np.exp(-barrier / (kB * T))
    K = D * surface_energy * atom_volume**(4 / 3) / (kB * T)
    return (K * t)**0.25


print(f"Spike half-height radius: solved {half_radius:.3f}, "
      f"law {half_radius_theory:.3f} (model units)")
print(f"Pit depth: solved {pit_depth:.3f}, law {pit_depth_theory:.3f} "
      "(model units)")
print(f"Copper example: d = {d}, m = {m:.0f}")
print(f"Growth speed = lam: {speed:.0f} nm/s; time {t:.0f} s")
print(f"Film thickness: {thickness:.0f} nm = {thickness/1000:.0f} um")
print(f"Droplet cutoff height: {cut0:.0f} nm")
print(f"Droplet rate above cutoff: {rate_um:.2f} per um^2 per s")
print(f"Exponents: alpha {alpha:.4f}, z {z:.4f}, beta {beta:.4f}")
print(f"Rare-event height A: {A:.1f} nm")
print(f"Lateral reach L: {L:.0f} nm = {L/1000:.2f} um")
print(f"Median largest lift: law {median:.1f} nm, "
      f"sampled {median_sampled:.1f} nm")
print(f"Single-event onset time, A equals cutoff: {onset:.0f} s")
print(f"After {4*t:.0f} s: A {A4:.1f} nm, L {L4:.0f} nm")
print(f"Bounds on m for d=2: above {d+1}, below "
      f"{(d+2)/alpha_ordinary-1:.1f}")
print(f"Bounds on m for d=1: above 2, below {3/0.5-1:.1f}")
print(f"Slope A/L: {A/L:.4f}")
print(f"Finite-slope change of reach, lone needle on flat film: {100*(R_conformal/L-1):.2f} percent")
print(f"Droplet radius / reach: {100*A/(2*L):.1f} percent")
print(f"Mean thickness of droplet material alone: {drop_thickness:.1f} nm")
print(f"Ordinary roughness exponent, rough input: {alpha_ordinary:.2f}")
print(f"Ordinary roughness at L without droplets, rough: {ordinary:.1f} nm")
print(f"A if lam is halved: {A_half:.1f} nm")
print(f"Copper inputs, rough: lattice {lattice:.2f} nm, "
      f"barrier {barrier:.1f} eV")
print(f"Copper inputs, rough: D0 {D0_cm2:.0e} cm^2/s, "
      f"surface energy {energy_SI:.1f} J/m^2")
for T in (350.0, 600.0):
    print(f"Surface-diffusion length over full growth time at {T:.0f} K: "
          f"{smoothing_length(T):.1f} nm")
print(f"Radius of a droplet of height A: {A/2:.1f} nm")
print("done: every assertion held")
```

It prints:

```
Lattice d=1, m=2.5: alpha measured 0.892, law 0.857
Lattice d=1, m=2.5: beta measured 0.800, law 0.750
Lattice d=1, m=3.0: alpha measured 0.785, law 0.750
Lattice d=1, m=3.0: beta measured 0.619, law 0.600
Lattice control, exponential noise: beta 0.370
Lattice control, reversed tail m=3: beta 0.320
Spike half-height radius: solved 2.800, law 2.828 (model units)
Pit depth: solved 1.030, law 1.000 (model units)
Copper example: d = 2, m = 5
Growth speed = lam: 10 nm/s; time 1000 s
Film thickness: 10000 nm = 10 um
Droplet cutoff height: 50 nm
Droplet rate above cutoff: 0.10 per um^2 per s
Exponents: alpha 0.6667, z 1.3333, beta 0.5000
Rare-event height A: 125.2 nm
Lateral reach L: 1582 nm = 1.58 um
Median largest lift: law 137.2 nm, sampled 138.9 nm
Single-event onset time, A equals cutoff: 160 s
After 4000 s: A 250.3 nm, L 4475 nm
Bounds on m for d=2: above 3, below 9.3
Bounds on m for d=1: above 2, below 5.0
Slope A/L: 0.0791
Finite-slope change of reach, lone needle on flat film: -0.31 percent
Droplet radius / reach: 4.0 percent
Mean thickness of droplet material alone: 16.4 nm
Ordinary roughness exponent, rough input: 0.39
Ordinary roughness at L without droplets, rough: 7.7 nm
A if lam is halved: 105.3 nm
Copper inputs, rough: lattice 0.36 nm, barrier 0.8 eV
Copper inputs, rough: D0 1e-03 cm^2/s, surface energy 1.8 J/m^2
Surface-diffusion length over full growth time at 350 K: 4.2 nm
Surface-diffusion length over full growth time at 600 K: 57.5 nm
Radius of a droplet of height A: 62.6 nm
done: every assertion held
```
